**Compact spreading of a planar deposit with $D=\kappa c$**

For a dose $Q$ per area at a sealed face, the program tests the profile $c=(X^2-x^2)/(6\kappa t)$ for $x<X$, zero beyond, with front depth $X=(9\kappa Qt)^{1/3}$. Here $c$ is the concentration, $x$ the depth, $t$ the time and $\kappa$ the slope of the diffusivity $D$ against $c$. It asserts the differential equation, the dose and the edge speed symbolically, and the weak form across the edge by quadrature. A finite-volume solution that starts from a uniform layer is asserted to approach the profile and to keep its front within the thickness bound, to one grid cell. Its front exponent between scaled times 10 and 80 is 0.328, slightly below one third, as the layer's initial lead over the point deposit shrinks. A parabolic start, the effective diffusivity of the donor model and the length of its low-concentration tail are also tested. For rough parameters in the regime of arsenic in silicon near 1273 K, the point-deposit front is at 235 nm after one hour. In a model with charged defects only and rigid parabolic bands, finite layer thickness, intrinsic diffusivity and electron degeneracy together move the depth at $10^{18}$ cm$^{-3}$ from 234 to 262 nm.

## Check in Python

```python
"""Spreading of a finite planar deposit whose diffusivity is D(c) = kappa*c.

Result under test, for dose Q per area at the sealed face x = 0 of a half-space:
    c(x,t) = (X^2 - x^2)/(6 kappa t) for x < X, zero beyond,
    X(t)   = (9 kappa Q t)^(1/3).
c: concentration, X: front depth, t: time, kappa: slope of D against c.
A layer of initial thickness w has its front between X and X + w.
The example treats a donor with D_i (intrinsic diffusivity), n_i (intrinsic
carrier density) and n (electron density), for which kappa = 2 D_i/n_i.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def front(t, kappa, dose):
    return (9 * kappa * dose * t) ** (1 / 3)


def profile(x, t, kappa, dose):
    edge = front(t, kappa, dose)
    return np.maximum(edge**2 - x**2, 0) / (6 * kappa * t)


def evolve(c_start, dx, times, phi):
    """Explicit finite volumes for c_t = phi(c)_xx with sealed ends.
    The largest concentration stays in the first cell."""
    c, t, saved = c_start.copy(), 0.0, []
    block = 20
    for t_end in times:
        while t < t_end * (1 - 1e-12):
            top = c[0]
            d_max = (phi(1.01 * top) - phi(top)) / (0.01 * top)
            dt = min(0.4 * dx**2 / d_max, (t_end - t) / block)
            r = dt / dx**2
            for _ in range(block):
                jump = r * np.diff(phi(c))
                c[:-1] += jump
                c[1:] -= jump
            t += block * dt
        saved.append(c.copy())
    return saved


def depth_at(c, dx, level):
    """Depth at which a falling profile crosses the given level."""
    i = np.nonzero(c > level)[0][-1]
    return dx * (i + 0.5 + (c[i] - level) / (c[i] - c[i + 1]))


# Symbolic check of the equation, the dose and the speed of the edge
x, t, k, q = sp.symbols("x t kappa Q", positive=True)
X = (9 * k * q * t) ** sp.Rational(1, 3)
c_sym = (X**2 - x**2) / (6 * k * t)
residual = sp.diff(c_sym, t) - k * sp.diff(c_sym * sp.diff(c_sym, x), x)
assert sp.simplify(residual) == 0
assert sp.simplify(sp.integrate(sp.expand(c_sym), (x, 0, X)) - q) == 0
edge_speed = -k * sp.diff(c_sym, x).subs(x, X)
assert sp.simplify(sp.diff(X, t) - edge_speed) == 0

# Weak form across the edge, with the smooth weight cos(wave*x)
wave, t_weak, step = 1.3, 0.7, 1e-4


def weighted(time, power):
    return quad(lambda s: profile(s, time, 1.0, 1.0) ** power
                * np.cos(wave * s), 0, front(time, 1.0, 1.0),
                epsabs=1e-12)[0]


weak_left = (weighted(t_weak + step, 1) - weighted(t_weak - step, 1)) / (2 * step)
weak_right = -0.5 * wave**2 * weighted(t_weak, 2)
assert abs(weak_left - weak_right) < 1e-6

# Uniform layer of unit thickness and unit dose, kappa = 1


def phi_unit(c):
    return 0.5 * c * c


h = 0.04
grid = (np.arange(300) + 0.5) * h
layer_times = [0.2, 0.5, 2.0, 10.0, 80.0]
layer_runs = evolve(np.where(grid < 1, 1.0, 0.0), h, layer_times, phi_unit)
layer_fronts = [depth_at(c, h, 1e-3 * c[0]) for c in layer_runs]
for time, found in zip(layer_times, layer_fronts):
    point = front(time, 1.0, 1.0)
    # one cell is the resolution of the edge on this grid
    assert point - h < found < point + 1 + h
exponent = np.log(layer_fronts[4] / layer_fronts[3]) / np.log(8)
assert abs(exponent - 1 / 3) < 0.01
late = layer_runs[4]
profile_error = np.max(np.abs(late - profile(grid, 80.0, 1.0, 1.0))) / late[0]
assert profile_error < 0.01

# Parabolic start of half-width 1: the cube of the front grows linearly
h2 = 0.02
grid2 = (np.arange(150) + 0.5) * h2
parabola = 1.5 * np.maximum(1 - grid2**2, 0)
parabola_end = evolve(parabola, h2, [1.0], phi_unit)[0]
X_shift = (1 + 9 * 1.0) ** (1 / 3)
expected = 1.5 / X_shift * np.maximum(1 - (grid2 / X_shift) ** 2, 0)
parabola_error = np.max(np.abs(parabola_end - expected)) / expected[0]
assert parabola_error < 0.01

# Worked example: rough values in the regime of arsenic in silicon
T = 1273.0              # K
n_i = 1e19              # cm^-3
D_i = 1e-15             # cm^2/s
dose = 2e15             # cm^-2
width = 100.0           # nm, initial layer
anneal = 3600.0         # s
mass_ratio = 1.1        # density-of-states mass over electron mass
permittivity = 12.0     # relative
E_kappa = 3.3           # eV, activation energy of kappa
nm = 1e-7               # cm
kappa = 2 * D_i / n_i   # cm^5/s
c_layer = dose / (width * nm)
X_nm = front(anneal, kappa, dose) / nm
c_face = profile(0.0, anneal, kappa, dose)
speed = X_nm / (3 * anneal)
D_nm = D_i / nm**2      # nm^2/s
t_same = (1.5 * width * nm) ** 3 / (9 * kappa * dose)
assert abs(profile(0.0, t_same, kappa, dose) / c_layer - 1) < 1e-9


def phi_ideal(c):
    return D_nm * c * c / n_i


def electrons(c):
    return 0.5 * c + np.sqrt(0.25 * c * c + n_i**2)


def phi_full(c):
    return D_nm * c * electrons(c) / n_i


def effective_D(c):
    field_factor = 1 + c / np.sqrt(c * c + 4 * n_i**2)
    return D_nm * field_factor * electrons(c) / n_i


for c_test in (0.1 * n_i, n_i, c_face):
    dc = 1e-4 * c_test
    slope = (phi_full(c_test + dc) - phi_full(c_test - dc)) / (2 * dc)
    assert abs(slope / effective_D(c_test) - 1) < 1e-6
D_ratio_face = effective_D(c_face) / (kappa * c_face / nm**2)
D_ratio_ni = effective_D(n_i) / (kappa * n_i / nm**2)

# Fermi-Dirac electrons; the charged defects stay dilute
kT = const.k * T
N_c = 2 * (2 * np.pi * mass_ratio * const.m_e * kT / const.h**2) ** 1.5 * 1e-6
u = np.linspace(0, 8, 801)


def fermi_half(eta):
    arg = np.minimum(u**2 - eta, 600)
    return 4 / np.sqrt(np.pi) * np.sum(u**2 / (1 + np.exp(arg))) * (u[1] - u[0])


eta_i = brentq(lambda e: N_c * fermi_half(e) - n_i, -12, 3)
eta_table = np.linspace(eta_i, eta_i + 5, 1500)
n_table = N_c * np.array([fermi_half(e) for e in eta_table])
activity = np.exp(eta_table - eta_i)
c_table = n_table - n_i / activity
c_table[0] = 0.0
assert c_table[-1] > 1.05 * c_layer
phi_table = D_nm * c_table * activity


def phi_degenerate(c):
    return np.interp(c, c_table, phi_table)


dx = 1.0                # nm
cells = (np.arange(600) + 0.5) * dx
start = np.where(cells < width, c_layer, 0.0)
ideal = evolve(start, dx, [anneal], phi_ideal)[0]
before, full = evolve(start, dx, [anneal - 100, anneal], phi_full)
degenerate = evolve(start, dx, [anneal], phi_degenerate)[0]
level = 1e18            # cm^-3
depth_point = X_nm * np.sqrt(1 - level / c_face)
depth_ideal = depth_at(ideal, dx, level)
depth_full = depth_at(full, dx, level)
depth_degenerate = depth_at(degenerate, dx, level)
X_layer = depth_at(ideal, dx, 1e-3 * ideal[0])
assert X_nm - dx < X_layer < X_nm + width + dx
assert depth_point < depth_ideal < depth_full < depth_degenerate

# Tail ahead of the edge: one e-fold in about D_i/speed
tail_found = (depth_at(full, dx, 1e17) - depth_full) / np.log(10)
speed_found = (depth_full - depth_at(before, dx, level)) / 100
tail_estimate = D_nm / speed
# leading-order estimate: the slowing of the edge and c/n_i are dropped
assert abs(tail_found * speed_found / D_nm - 1) < 0.25

debye = np.sqrt(permittivity * const.epsilon_0 * kT
                / (const.e**2 * 2 * n_i * 1e6)) * 1e9
kB_eV = const.k / const.e
hot_shift = np.exp(E_kappa / (3 * kB_eV) * (1 / T - 1 / (T + 10))) - 1

print("TESTS IN UNITS kappa = Q = w = 1")
print(f"weak form, left side: {weak_left:.6f}")
print(f"weak form, right side: {weak_right:.6f}")
for time, found in zip(layer_times, layer_fronts):
    print(f"t={time:g}: layer front {found:.3f}, point {front(time, 1, 1):.3f}")
print(f"front exponent, t=10 to 80: {exponent:.4f}")
print(f"profile error / peak, t=80: {profile_error:.4f}")
print(f"parabolic start, error / peak: {parabola_error:.4f}")
print("EXAMPLE: INPUTS")
print(f"temperature: {T:.0f} K")
print(f"n_i: {n_i:.1e} cm^-3")
print(f"D_i: {D_i:.1e} cm^2/s")
print(f"dose Q: {dose:.1e} cm^-2")
print(f"layer thickness w: {width:.0f} nm")
print(f"layer concentration: {c_layer:.2e} cm^-3")
print(f"anneal time: {anneal:.0f} s")
print("EXAMPLE: POINT-DEPOSIT LAW")
print(f"kappa: {kappa:.2e} cm^5/s")
print(f"9 kappa Q t: {9 * kappa * dose * anneal:.3e} cm^3")
print(f"front X: {X_nm:.1f} nm = {X_nm / 1000:.4f} um")
print(f"front speed: {speed:.4f} nm/s")
print(f"face concentration: {c_face:.3e} cm^-3")
print(f"face concentration / n_i: {c_face / n_i:.1f}")
for place in (100.0, 200.0):
    value = profile(place * nm, anneal, kappa, dose)
    print(f"c at {place:.0f} nm: {value:.3e} cm^-3")
for time in (anneal / 8, 8 * anneal):
    print(f"front at {time:.0f} s: {front(time, kappa, dose) / nm:.1f} nm")
print(f"point peak equals layer value at: {t_same:.0f} s")
print("EXAMPLE: NEGLECTED EFFECTS")
print(f"front from finite layer: {X_layer:.1f} nm")
print(f"D_eff/(kappa c) at face value: {D_ratio_face:.3f}")
print(f"D_eff/(kappa c) at c = n_i: {D_ratio_ni:.3f}")
print(f"depths below are at c = {level:.0e} cm^-3")
print(f"depth, point deposit: {depth_point:.1f} nm")
print(f"depth, finite layer: {depth_ideal:.1f} nm")
print(f"depth, plus intrinsic part: {depth_full:.1f} nm")
print(f"depth, plus degeneracy: {depth_degenerate:.1f} nm")
print(f"density-of-states mass: {mass_ratio:.1f} m_e")
print(f"conduction-band N_c: {N_c:.2e} cm^-3")
print(f"tail e-fold length, estimate: {tail_estimate:.2f} nm")
print(f"tail e-fold length, full model: {tail_found:.2f} nm")
print(f"relative permittivity: {permittivity:.0f}")
print(f"screening length at n_i: {debye:.2f} nm")
print(f"activation energy of kappa: {E_kappa:.1f} eV")
print(f"point-deposit front shift for +10 K: {100 * hot_shift:.1f} percent")
print("tests ok")
```

Output:

```
TESTS IN UNITS kappa = Q = w = 1
weak form, left side: -0.356161
weak form, right side: -0.356161
t=0.2: layer front 1.579, point 1.216
t=0.5: layer front 1.899, point 1.651
t=2: layer front 2.740, point 2.621
t=10: layer front 4.537, point 4.481
t=80: layer front 8.979, point 8.963
front exponent, t=10 to 80: 0.3283
profile error / peak, t=80: 0.0019
parabolic start, error / peak: 0.0012
EXAMPLE: INPUTS
temperature: 1273 K
n_i: 1.0e+19 cm^-3
D_i: 1.0e-15 cm^2/s
dose Q: 2.0e+15 cm^-2
layer thickness w: 100 nm
layer concentration: 2.00e+20 cm^-3
anneal time: 3600 s
EXAMPLE: POINT-DEPOSIT LAW
kappa: 2.00e-34 cm^5/s
9 kappa Q t: 1.296e-14 cm^3
front X: 234.9 nm = 0.2349 um
front speed: 0.0217 nm/s
face concentration: 1.277e+20 cm^-3
face concentration / n_i: 12.8
c at 100 nm: 1.046e+20 cm^-3
c at 200 nm: 3.513e+19 cm^-3
front at 450 s: 117.4 nm
front at 28800 s: 469.8 nm
point peak equals layer value at: 937 s
EXAMPLE: NEGLECTED EFFECTS
front from finite layer: 247.4 nm
D_eff/(kappa c) at face value: 1.000
D_eff/(kappa c) at c = n_i: 1.171
depths below are at c = 1e+18 cm^-3
depth, point deposit: 234.0 nm
depth, finite layer: 246.2 nm
depth, plus intrinsic part: 253.9 nm
depth, plus degeneracy: 262.0 nm
density-of-states mass: 1.1 m_e
conduction-band N_c: 2.53e+20 cm^-3
tail e-fold length, estimate: 4.60 nm
tail e-fold length, full model: 4.70 nm
relative permittivity: 12
screening length at n_i: 1.91 nm
activation energy of kappa: 3.3 eV
point-deposit front shift for +10 K: 8.1 percent
tests ok
```
